# Relativistic hyperfine factors for Dirac 1s and 2s states

## What goes wrong without the correction

The nonrelativistic hyperfine energy of an s electron is proportional to its density at the nucleus. For a one-electron ion with $Z=80$, a point nucleus and a point magnetic dipole, that estimate is too small by a factor 1.97 in the 1s state and 2.53 in the 2s state. A first correction in $(Z\alpha)^2$ does not repair it: for 1s it gives 1.51. Just above $Z=118$ the point-dipole result diverges, and well below that a realistic nuclear size already changes it, by about 11% for 1s at $Z=80$. The closed formulas below show where and why.

## Assumptions and the interaction

We use Hartree atomic units, $c=1/\alpha$, and

$$\zeta=Z\alpha,\qquad \gamma=\sqrt{1-\zeta^2}.$$

The nucleus is fixed, with potential $V=-Z/r$ and magnetic moment $\boldsymbol\mu$ at the origin. The dipole is treated to first order. Recoil and radiative corrections, including the anomalous electron moment, are left out.

In these units $\mu_0/4\pi=1/c^2=\alpha^2$, so the dipole's vector potential is $\mathbf A=\alpha^2\boldsymbol\mu\times\mathbf r/r^3$. The electron has charge $-1$, so $\mathbf p\to\mathbf p+\mathbf A$ in the Dirac Hamiltonian. With $\boldsymbol\alpha$ (bold) the Dirac matrices, the added term is

$$H_{\rm hf}=c\,\boldsymbol\alpha\cdot\mathbf A=\alpha\,\frac{\boldsymbol\alpha\cdot(\boldsymbol\mu\times\mathbf r)}{r^3}.$$

For an $s_{1/2}$ state write

$$\psi=\frac1r\begin{pmatrix}P\,\Omega_-\\ iQ\,\Omega_+\end{pmatrix},\quad \Omega_-=\frac{\chi}{\sqrt{4\pi}},\quad \Omega_+=-\sigma_r\Omega_-,$$

where $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$, $\chi$ is a constant unit spinor and $\int_0^\infty(P^2+Q^2)\,dr=1$. The total angular momentum $\mathbf J$ acts on $\chi$ as $\boldsymbol\sigma/2$.

The matrices $\boldsymbol\alpha$ couple upper and lower components. The spin product needed is

$$\boldsymbol\sigma\cdot(\boldsymbol\mu\times\hat{\mathbf r})\,\sigma_r
=i\boldsymbol\sigma\cdot[(\boldsymbol\mu\times\hat{\mathbf r})\times\hat{\mathbf r}]
=i\boldsymbol\sigma\cdot[\hat{\mathbf r}(\boldsymbol\mu\cdot\hat{\mathbf r})-\boldsymbol\mu].$$

The scalar part vanished because $\boldsymbol\mu\times\hat{\mathbf r}$ is perpendicular to $\hat{\mathbf r}$. The lower component supplies $-i$, and $(-i)(i)=1$. Averaging over directions replaces $\hat r_i\hat r_j$ by $\delta_{ij}/3$, so the bracket becomes $-\tfrac23\boldsymbol\mu$. The conjugate term doubles the result, and $\boldsymbol\sigma=2\mathbf J$:

$$E_{\rm hf}=-\frac{8\alpha}{3}\,C_{-2}\,\langle\boldsymbol\mu\cdot\mathbf J\rangle,\qquad C_s=\int_0^\infty r^sPQ\,dr.$$

Everything now rests on $C_{-2}$.

## Radial equations

Multiplying $\boldsymbol\sigma\cdot\mathbf p$ by $\sigma_r^2=1$ gives $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$. Here $\boldsymbol\sigma\cdot\mathbf L$ is $0$ on $\Omega_-$ ($l=0$) and $-2$ on $\Omega_+$ ($l=1$, $j=1/2$). Hence

$$\boldsymbol\sigma\cdot\mathbf p\,\frac Pr\Omega_-=\frac ir\Big(P'-\frac Pr\Big)\Omega_+,\qquad
\boldsymbol\sigma\cdot\mathbf p\,\frac{iQ}r\Omega_+=-\frac1r\Big(Q'+\frac Qr\Big)\Omega_-.$$

Let $W=\varepsilon c^2$ be the energy including rest energy. Since $Z/c=\zeta$, the Dirac equation becomes

$$P'=\frac Pr+\Big(a+\frac\zeta r\Big)Q,\qquad Q'=-\frac Qr+\Big(b-\frac\zeta r\Big)P,$$

$$a=c(1+\varepsilon),\qquad b=c(1-\varepsilon).$$

Near the origin try $P=p_0r^s$, $Q=q_0r^s$. The leading terms require $(s-1)p_0=\zeta q_0$ and $(s+1)q_0=-\zeta p_0$, so $s^2=1-\zeta^2$. We take $s=+\gamma$. For $\gamma>1/2$ the other root is not square integrable; for smaller $\gamma$ we continue the same regular branch. Thus

$$\frac{q_0}{p_0}=q\equiv-\frac{\zeta}{1+\gamma}.$$

## The 1s factor

Try $P\propto r^\gamma e^{-\lambda r}$ and $Q=qP$. The $1/r$ terms are already satisfied. The constant terms give $-\lambda=aq$ and $-\lambda q=b$. Adding $a=-\lambda/q$ and $b=-\lambda q$, whose sum is $2c$, gives

$$\lambda=-\frac{2cq}{1+q^2}.$$

From $\zeta^2=(1-\gamma)(1+\gamma)$,

$$1+q^2=1+\frac{1-\gamma}{1+\gamma}=\frac2{1+\gamma},\qquad \frac q{1+q^2}=-\frac\zeta2.$$

Therefore $\lambda=c\zeta=Z$. Also $b/a=q^2$ gives $\varepsilon=(1-q^2)/(1+q^2)=\gamma$.

Normalization divides by $(1+q^2)\int P^2dr$, so

$$C_{-2}=\frac q{1+q^2}\,\frac{\int_0^\infty r^{2\gamma-2}e^{-2Zr}dr}{\int_0^\infty r^{2\gamma}e^{-2Zr}dr}
=-\frac\zeta2\,\frac{(2Z)^2\,\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}.$$

Because $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$,

$$C_{-2}=-\frac{\alpha Z^3}{\gamma(2\gamma-1)}.$$

For principal quantum number $n$ define $F_n$ by $C_{-2}=-\alpha Z^3F_n/n^3$. Then

$$E_{\rm hf}=\frac{8\alpha^2}{3}\frac{Z^3}{n^3}F_n\langle\boldsymbol\mu\cdot\mathbf J\rangle,\qquad F_1=\frac1{\gamma(2\gamma-1)}.$$

When $\zeta\to0$, $F_1\to1$. With the Schrödinger density $|\psi_{ns}(0)|^2=Z^3/(\pi n^3)$, the prefactor is $(8\pi/3)\alpha^2|\psi_{ns}(0)|^2$, the Fermi contact energy.

## The 2s energy

Now let $P=e^{-\lambda r}r^\gamma(p_0+p_1r)$ and $Q=e^{-\lambda r}r^\gamma(q_0+q_1r)$. The highest power of $r$ gives $-\lambda p_1=aq_1$ and $-\lambda q_1=bp_1$, so $\lambda^2=ab$. The next power gives

$$\gamma p_1-\zeta q_1=\lambda p_0+aq_0,\qquad \zeta p_1+(\gamma+2)q_1=bp_0+\lambda q_0.$$

Since $b=\lambda^2/a$, the second right-hand side is $\lambda/a$ times the first. The left-hand sides must have the same ratio. Insert $q_1=-\lambda p_1/a$ and multiply by $a/p_1$:

$$a\zeta-\lambda(\gamma+2)=\lambda\gamma+b\zeta.$$

Hence $2\lambda(1+\gamma)=\zeta(a-b)=2\zeta c\varepsilon$. Squaring, with $\lambda^2=c^2(1-\varepsilon^2)$,

$$\varepsilon^2=\frac{(1+\gamma)^2}{(1+\gamma)^2+\zeta^2}=\frac{1+\gamma}2.$$

With $N=\sqrt{2(1+\gamma)}$ this is $\varepsilon=N/2$. The remaining equation fixes $p_1$ from $p_0$, because $\gamma p_1-\zeta q_1=(\gamma+\zeta\lambda/a)p_1$ has a nonzero coefficient. For small $\zeta$, $W-c^2\to-Z^2/8$, which identifies the state as 2s.

Two relations will be used repeatedly:

$$1+\gamma=\frac{N^2}2,\qquad 1-\gamma=\frac{\zeta^2}{1+\gamma}=\frac{2\zeta^2}{N^2}.$$

## The 2s integral from moment relations

The integral can be found without normalizing the two-term functions. Define

$$A_s=\int_0^\infty r^s(P^2+Q^2)dr,\qquad B_s=\int_0^\infty r^s(P^2-Q^2)dr.$$

The radial equations give

$$(P^2+Q^2)'=\frac2r(P^2-Q^2)+4cPQ,$$
$$(P^2-Q^2)'=\frac2r(P^2+Q^2)+4\Big(\varepsilon c+\frac\zeta r\Big)PQ,$$
$$(PQ)'=c(P^2+Q^2)-\Big(\varepsilon c+\frac\zeta r\Big)(P^2-Q^2).$$

Multiply by $r^s$ and integrate by parts:

$$-sA_{s-1}=2B_{s-1}+4cC_s,\tag{1}$$
$$-sB_{s-1}=2A_{s-1}+4\varepsilon cC_s+4\zeta C_{s-1},\tag{2}$$
$$-sC_{s-1}=cA_s-\varepsilon cB_s-\zeta B_{s-1}.\tag{3}$$

The boundary terms behave as $r^{s+2\gamma}$ at the origin and vanish for $s>-2\gamma$.

**Cases $s=1$ and $s=0$.** Here $A_0=1$. Equation (1) at $s=1$ gives $4cC_1=-1-2B_0$. At $s=0$, (1) gives $C_0=-B_{-1}/(2c)$ and (3) gives $\zeta B_{-1}=c(1-\varepsilon B_0)$. Put these into (2) at $s=1$:

$$-B_0=2-\varepsilon(1+2B_0)-2(1-\varepsilon B_0)=-\varepsilon.$$

So $B_0=\varepsilon$. As $1-\varepsilon^2=(1-\gamma)/2=\zeta^2/N^2$,

$$B_{-1}=\frac{c(1-\varepsilon^2)}\zeta=\frac Z{N^2},\qquad C_0=-\frac\zeta{2N^2}.$$

Next, $dW/dZ=\langle\partial H/\partial Z\rangle=-A_{-1}$. The change of the normalized state does not contribute; the surface term at the origin is proportional to $P\,\partial_ZQ-Q\,\partial_ZP$, in which the logarithms from differentiating $r^\gamma$ cancel, and it vanishes as $r^{2\gamma}$. With $W=c^2N/2$, $dN/d\gamma=1/N$ and $d\gamma/dZ=-\alpha\zeta/\gamma$,

$$A_{-1}=\frac{c^2}{2}\,\frac1N\,\frac{\alpha\zeta}\gamma=\frac Z{2\gamma N}.$$

Equation (2) at $s=0$ then yields, using $2\varepsilon cC_0=-Z/(2N)$,

$$C_{-1}=-\frac{A_{-1}+2\varepsilon cC_0}{2\zeta}
=-\frac{Z}{4\zeta N}\,\frac{1-\gamma}\gamma=-\frac{Z\zeta}{2\gamma N^3}.$$

**Case $s=-1$.** This step requires $\gamma>1/2$. Eliminating $A_{-2}=2B_{-2}+4cC_{-1}$ from (2) gives

$$-3B_{-2}=4c(2+\varepsilon)C_{-1}+4\zeta C_{-2}.$$

Insert this into three times (3):

$$(3-4\zeta^2)C_{-2}=3c(A_{-1}-\varepsilon B_{-1})+4c\zeta(2+\varepsilon)C_{-1}.$$

On the left, $3-4\zeta^2=4\gamma^2-1$. On the right,

$$A_{-1}-\varepsilon B_{-1}=\frac Z{2N}\Big(\frac1\gamma-1\Big)=\frac{Z\zeta^2}{\gamma N^3}.$$

The right-hand side is therefore

$$\frac{cZ\zeta^2}{\gamma N^3}\,[3-2(2+\varepsilon)]=-\frac{\alpha Z^3(1+2\varepsilon)}{\gamma N^3}.$$

Since $2\varepsilon=N$ and $n^3=8$,

$$F_2=\frac{8(N+1)}{N^3\gamma(4\gamma^2-1)}.$$

## Expansion for small $Z\alpha$

Let $x=\zeta^2$. Since $\gamma=1-x/2-x^2/8+\cdots$, the 1s denominator is

$$\gamma(2\gamma-1)=2(1-x)-\gamma=1-\frac32x+\frac18x^2+\cdots.$$

Its reciprocal is

$$F_1=1+\frac32(Z\alpha)^2+\frac{17}8(Z\alpha)^4+\cdots.$$

For 2s, $N=\sqrt{4-x+\cdots}=2-x/4+\cdots$. To first order the four factors are

- $N+1=3(1-x/12)$,
- $N^{-3}=\frac18(1+3x/8)$,
- $\gamma^{-1}=1+x/2$,
- $(4\gamma^2-1)^{-1}=(3-4x)^{-1}=\frac13(1+4x/3)$.

The constants multiply with the 8 to give 1, and the linear coefficients add:

$$-\frac1{12}+\frac38+\frac12+\frac43=\frac{-2+9+12+32}{24}=\frac{17}8,$$
$$F_2=1+\frac{17}8(Z\alpha)^2+\cdots.$$

The number $17/8$ thus occurs twice, at different orders: second for 1s, first for 2s.

## Where the point dipole diverges

Near the origin $PQ/r^2\propto r^{2\gamma-2}$. Its integral converges only if $2\gamma-1>0$, so the limit is $\gamma=1/2$, or $\zeta=\sqrt3/2$:

$$Z_c=\frac{\sqrt3}{2\alpha}=118.677.$$

At $Z=118$ the result is still finite; at $Z=119$ it is not. The Coulomb state remains normalizable there, because $P^2+Q^2\propto r^{2\gamma}$ is integrable. It is the first-order dipole energy that fails.

Close to the limit, $d\gamma/d\zeta=-\zeta/\gamma=-\sqrt3$, hence $2\gamma-1\simeq2\sqrt3\,\alpha(Z_c-Z)$ and

$$F_1\simeq\frac1{\sqrt3\,\alpha(Z_c-Z)}=\frac{79.12}{Z_c-Z}.$$

At $Z=118$ this estimate gives 116.9, against 116.3 from the full formula. The 2s factor has its pole at the same $Z_c$, through $4\gamma^2-1=(2\gamma-1)(2\gamma+1)$. Both states share the same power of $r$ at the origin.

To see where the integral comes from, omit $r<R$ while keeping the point-Coulomb 1s function. The numerator becomes an incomplete gamma function:

$$F_R=\frac{2\,\Gamma(2\gamma-1,2ZR)}{\Gamma(2\gamma+1)},\qquad \Gamma(u,y)=\int_y^\infty t^{u-1}e^{-t}dt.$$

For small $R$, reducing $R$ tenfold adds an increment proportional to $R^{2\gamma-1}$ if $\gamma\ne1/2$. Successive increments have ratio $10^{1-2\gamma}$: 0.642 at $Z=110$, where their sum converges, and 1.515 at $Z=125$, where it grows without limit. At $Z_c$ each decade adds $2\ln10=4.605$, a logarithmic divergence.

The cutoff is a diagnostic, not a nuclear model. A finite charge distribution changes the wave function: if $V$ is finite at the origin, the radial equations give $P\propto r$ and $Q\propto r^2$, so $PQ/r^2\propto r$ is integrable even with a point dipole. Alternatively, spreading the magnetization uniformly over a sphere makes $\mathbf A\propto\boldsymbol\mu\times\mathbf r$ inside it, which also removes the divergence. Either change alone, a potential that is finite at the origin or a uniform magnetization, is enough to make the result finite.

## Reading the numbers

**Hydrogen.** With $\boldsymbol\mu=g_p\mathbf I/(2m_p)$, where $m_p$ is in electron masses, the energy is $A\langle\mathbf I\cdot\mathbf J\rangle$. For two spins $1/2$, $\mathbf I\cdot\mathbf J$ is $1/4$ in the triplet and $-3/4$ in the singlet, so the splitting is $A$. Before the relativistic factor,

$$A=\frac43\,\frac{1}{(137.036)^2}\,\frac{5.5857}{1836.15}=2.160\times10^{-7}\ \text{hartree},$$

or 1421.16 MHz. The factor $F_1$ adds 113.5 kHz, giving 1421.27 MHz. These digits belong to the stated model; the omitted recoil, radiative and proton-structure effects must be added before comparison with measurement.

In the ratio of 2s to 1s splittings the proton moment cancels. To leading order

$$\frac{8A_{2s}}{A_{1s}}-1=\Big(\frac{17}8-\frac32\Big)\alpha^2=\frac58\alpha^2.$$

Both this expression and the full formulas give 33.28 parts per million.

**$Z=80$.** Here $\zeta=0.58379$ and $\gamma=0.81191$, so

$$F_1=\frac1{0.81191\times0.62382}=1.974.$$

For 2s, $N=1.90363$ and $C_{-2}=-1183.4\ \text{bohr}^{-2}$, corresponding to $F_2=2.534$. The first-order expansions give 1.511 and 1.724. They account for about half of the 1s enhancement $F_1-1$, and for less than half of the 2s enhancement.

**Short distances.** Take $R=10^{-4}$ bohr, or 5.29 fm. Omitting $r<R$ lowers $F_1$ from 1.9744 to 1.8085 at $Z=80$, a loss of about 8%. At $Z=118$ it lowers 116.3 to 6.14, so about 95% of the point-dipole integral comes from inside this radius. With the cutoff kept, the value at $Z=119$ is 6.49: nothing abrupt happens across $Z_c$. The huge factor at $Z=118$ is therefore a property of the point model and should not be used as a prediction for an extended nucleus. The same caution applies, more mildly, at lower $Z$. With charge and magnetization spread uniformly over a sphere of radius $1.2A^{1/3}$ fm ($A$ the mass number), $F_1$ is about 1.76 instead of 1.97 at $Z=80$ (radius 7.0 fm), $F_2$ is about 2.24 instead of 2.53, and $F_1$ is about 4.5 instead of 116 at $Z=118$ (radius 8.0 fm).

The formulas for the energies and moments were tested against diagonalization of the radial Dirac Hamiltonian at five values of $Z$ from 1 to 118. The largest relative deviation was $8.6\times10^{-9}$, as recorded in the numerical output. Where the program's heading writes S, it means $\boldsymbol\sigma/2$ acting on $\chi$, which is $\mathbf J$ here and not the spin operator of the full four-component state.

## Table of computed values

```
1/alpha = 137.035999
worst relative deviation, formulas vs diagonalization = 8.6e-09
1s coefficients of zeta^2, zeta^4: 3/2, 17/8
1s zeta^2 coefficient from diagonalization: 1.49998
2s coefficients of zeta^2, zeta^4: 17/8, 449/128
2s zeta^2 coefficient from diagonalization: 2.12496
proton g factor = 5.585695; m_p/m_e = 1836.1527
H 1s splitting, nonrelativistic = 2.159921e-07 hartree
H 1s splitting, nonrelativistic = 1421.1595 MHz
H 1s splitting, with F_1 = 1421.2731 MHz
H 1s relativistic increase = 113.53 kHz
H: 8 A_2s/A_1s - 1 = 33.2834 ppm
H: (5/8) alpha^2 = 33.2821 ppm
Z, zeta, gamma, F_1, 1+3/2 zeta^2, F_2, 1+17/8 zeta^2:
   1 0.00730 0.99997 1.00008 1.00008 1.00011 1.00011
  20 0.14595 0.98929 1.03294 1.03195 1.04691 1.04526
  40 0.29189 0.95645 1.14529 1.12780 1.21023 1.18105
  60 0.43784 0.89905 1.39365 1.28756 1.58740 1.40737
  80 0.58379 0.81191 1.97442 1.51121 2.53391 1.72422
 100 0.72974 0.68373 3.98021 1.79877 6.17053 2.13159
 110 0.80271 0.59637 8.69974 1.96651 15.50502 2.36923
 118 0.86109 0.50846 116.28373 2.11221 240.90211 2.57563
Z=80 2s: N = 1.903631, eps = 0.951816
Z=80 2s: <1/r> = 25.8804 1/bohr
Z=80 2s: C_-2 = -1183.4124 1/bohr^2
Z=80 F_1 from diagonalization = 1.97442
Z=80 F_2 from diagonalization = 2.53391
Z=118 F_1 from diagonalization = 116.28373
Z=118 F_2 from diagonalization = 240.90211
threshold Z_c = 118.6767
pole strength 1/(sqrt(3) alpha) = 79.1178
pole estimate of F_1 at Z=118 = 116.925
cutoff R = 0.0001 bohr = 5.292 fm
Z=80: F_1 with r<R removed = 1.8085
Z=110: F_1 with r<R removed = 4.1850
Z=118: F_1 with r<R removed = 6.1378
Z=119: F_1 with r<R removed = 6.4929
Z=125: F_1 with r<R removed = 9.6231
growth of F_R per decade of R at Z_c = 4.6052
Z=110: ratio of successive decade increments = 0.6416
Z=125: ratio of successive decade increments = 1.5149
```
